# Matthews-Blakeslee Critical Thickness from the Force Balance on a Threading Dislocation

## Result

A film of thickness \(h\) is grown coherently on a thick substrate with misfit \(f\). A threading dislocation that already crosses the film can glide sideways and leave a misfit dislocation at the interface. The forces on it balance at the thickness \(h_c\) given by

\[
h_c=\frac{K}{f}\ln\frac{\alpha h_c}{b},\qquad
K=\frac{b\,(1-\nu\cos^2\beta)}{8\pi(1+\nu)\cos\lambda}. \tag{1}
\]

Here \(b\) is the length of the Burgers vector and \(\nu\) is Poisson's ratio. The angle \(\beta\) lies between \(\mathbf b\) and the misfit line, and \(\lambda\) between \(\mathbf b\) and the in-plane normal to that line. The number \(\alpha\) includes the energy of the dislocation core, which linear elasticity cannot supply. The Matthews-Blakeslee choice \(\alpha=e\) turns the logarithm into \(\ln(h_c/b)+1\).

The thickness is roughly inverse in the misfit, but the logarithm makes the dependence steeper than \(1/f\).

**Assumptions.** Film and substrate are linear, isotropic and share the shear modulus \(G\) and \(\nu\). The misfit line is straight and isolated. Lattice friction and surface steps are neglected at first. The axes are \(x\) in the interface normal to the misfit line, \(y\) along the line, and \(z\) upward.

## Stress in the coherent film

Let \(f=|a_s-a_f|/a_f\), with \(a_s\) and \(a_f\) the relaxed lattice constants of substrate and film. Coherence imposes a strain of magnitude \(f\) along both \(x\) and \(y\). The top surface is free, so \(\sigma_{zz}=0\), and Hooke's law with \(E=2G(1+\nu)\) gives

\[
f=\frac{\sigma-\nu\sigma}{E}\quad\Rightarrow\quad
\sigma=\frac{2G(1+\nu)}{1-\nu}\,f. \tag{2}
\]

Magnitudes are used throughout. The sign of \(\mathbf b\) is taken such that the misfit dislocation relieves the strain.

## Driving force

When a line element \(d\mathbf r\) moves by \(\boldsymbol\delta\), it sweeps the area \(d\mathbf r\times\boldsymbol\delta\), across which the crystal slips by \(\mathbf b\). The stress does the work

\[
(\boldsymbol\sigma\mathbf b)\cdot(d\mathbf r\times\boldsymbol\delta)
=[(\boldsymbol\sigma\mathbf b)\times d\mathbf r]\cdot\boldsymbol\delta ,
\]

so the force on the element is \((\boldsymbol\sigma\mathbf b)\times d\mathbf r\), the Peach-Koehler force. In the film \(\boldsymbol\sigma\mathbf b=\sigma(b_x,b_y,0)\) is uniform. The integral of \(d\mathbf r\) along the thread, from interface to surface, is \((\Delta x,\Delta y,h)\) whatever the shape of the thread. The \(y\) component of the total force is therefore

\[
(\boldsymbol\sigma\mathbf b)_z\,\Delta x-(\boldsymbol\sigma\mathbf b)_x\,h=-\sigma b_xh .
\]

Its sign depends on the line sense. Its magnitude is

\[
F_{\rm drive}=\sigma b_xh,\qquad b_x=b\cos\lambda. \tag{3}
\]

A slanted or curved thread feels the same total force along \(y\) as a vertical one.

## Energy near a dislocation line

Take first an edge dislocation with \(\mathbf b\) along \(x\). With \(\theta\) the polar angle in the \(xz\) plane and \(r^2=x^2+z^2\), consider the displacements

\[
u_x=\frac{b}{2\pi}\left[\theta+\frac{xz}{2(1-\nu)r^2}\right],
\]
\[
u_z=-\frac{b}{8\pi(1-\nu)}\left[(1-2\nu)\ln r^2+\frac{x^2-z^2}{r^2}\right].
\]

On a circuit around the line \(\theta\) grows by \(2\pi\) and everything else returns to its value, so \(u_x\) jumps by \(b\), as required. Put \(c=b/[4\pi(1-\nu)]\). Differentiation gives

\[
\varepsilon_{xx}=-\frac{cz}{r^4}\left[(3-2\nu)x^2+(1-2\nu)z^2\right],
\]
\[
\varepsilon_{zz}=\frac{cz}{r^4}\left[(1+2\nu)x^2-(1-2\nu)z^2\right],\qquad
\varepsilon_{xz}=\frac{cx(x^2-z^2)}{r^4}.
\]

The sum is \(\varepsilon_{xx}+\varepsilon_{zz}=-2c(1-2\nu)z/r^2\). Hooke's law, \(\sigma_{ij}=2G[\varepsilon_{ij}+\delta_{ij}\,\nu(\varepsilon_{xx}+\varepsilon_{zz})/(1-2\nu)]\), then yields, with \(D=2Gc=Gb/[2\pi(1-\nu)]\),

\[
\sigma_{xx}=-\frac{Dz(3x^2+z^2)}{r^4},\quad
\sigma_{zz}=\frac{Dz(x^2-z^2)}{r^4},\quad
\sigma_{xz}=\frac{Dx(x^2-z^2)}{r^4}. \tag{4}
\]

In polar components this is \(\sigma_{rr}=\sigma_{\theta\theta}=-D\sin\theta/r\) and \(\sigma_{r\theta}=D\cos\theta/r\). Both equilibrium equations hold:

\[
\partial_r\sigma_{rr}+\frac{\partial_\theta\sigma_{r\theta}}{r}+\frac{\sigma_{rr}-\sigma_{\theta\theta}}{r}
=\frac{D(\sin\theta-\sin\theta)}{r^2}=0,
\]
\[
\partial_r\sigma_{r\theta}+\frac{\partial_\theta\sigma_{\theta\theta}}{r}+\frac{2\sigma_{r\theta}}{r}
=\frac{D\cos\theta\,(-1-1+2)}{r^2}=0 .
\]

In plane strain the energy density is

\[
w=\frac{\sigma_{rr}^2+\sigma_{\theta\theta}^2+2\sigma_{r\theta}^2-\nu(\sigma_{rr}+\sigma_{\theta\theta})^2}{4G}
=\frac{D^2}{2Gr^2}(1-2\nu\sin^2\theta).
\]

A ring of width \(dr\) thus holds, per unit length of line,

\[
dr\int_0^{2\pi}w\,r\,d\theta=\frac{\pi D^2(1-\nu)}{G}\frac{dr}{r}
=\frac{Gb^2}{4\pi(1-\nu)}\frac{dr}{r}.
\]

A screw dislocation has the single shear stress \(Gb/(2\pi r)\), and its ring holds \(Gb^2/(4\pi)\,dr/r\). In a mixed dislocation the edge part is \(b\sin\beta\) and the screw part \(b\cos\beta\). They involve different stress components, so their energies add. The ring energy is \(E_0\,dr/r\) with

\[
E_0=\frac{Gb^2}{4\pi}\left[\frac{\sin^2\beta}{1-\nu}+\cos^2\beta\right]
=\frac{Gb^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)}. \tag{5}
\]

## Line energy below a free surface

Now let the line lie at depth \(h\) below the surface of a half-space, and exclude a core of radius \(r_0\ll h\). The energy is finite, because it is the work needed to slip a cut of finite length from the core to the surface. The only lengths in the elastic problem are \(h\) and \(r_0\), so for given \(\nu\) and direction of \(\mathbf b\) the energy is \(Gb^2\) times a function of \(h/r_0\).

Enlarging \(r_0\) at fixed \(h\) removes a ring close to the line, where the field is that of an infinite body up to corrections that vanish with \(r_0/h\). Hence \(r_0\,\partial W/\partial r_0=-E_0\). A function of \(h/r_0\) must then satisfy \(h\,\partial W/\partial h=+E_0\), and integration gives

\[
W(h)=E_0\ln\frac{\alpha h}{b}. \tag{6}
\]

The integration constant and the core energy do not depend on \(h\). Both are contained in \(\alpha\).

### The same result from forces

Equation (6) says that the surface attracts the line with force \(E_0/h\). This can be found separately. Put the line at the origin and the surface at \(z=h\). The infinite-body field leaves tractions \(\mathbf t\) on the surface, which must be cancelled by loads \(-\mathbf t\).

A line load \(\mathbf P\) on a half-space produces \(\sigma_{rr}=-2\mathbf P\cdot\hat{\mathbf r}/(\pi r)\), with the other in-plane components zero. This is in equilibrium since \(r\sigma_{rr}\) does not depend on \(r\). It is compatible since \(\mathbf P\cdot\hat{\mathbf r}/r\) is harmonic. Over a half circle it transmits \(-(2/\pi)(\pi/2)\mathbf P=-\mathbf P\), which balances the load. From the surface point \((x,h)\) to the line, \(\hat{\mathbf r}=-(x,h)/r\) with \(r^2=x^2+h^2\).

For \(\mathbf b\) along \(x\), (4) gives \(\mathbf t\cdot\hat{\mathbf r}=-D(x^2-h^2)/r^3\). The correcting stress at the line is

\[
\sigma_{xx}=-\frac{2D}{\pi}\int_{-\infty}^{\infty}\frac{x^2(x^2-h^2)}{(x^2+h^2)^3}dx
=-\frac{2D}{\pi}\left(\frac{3\pi}{8h}-\frac{\pi}{8h}\right)=-\frac{D}{2h}.
\]

For \(\mathbf b\) along \(z\), the field (4) turned by a right angle gives \(\mathbf t\cdot\hat{\mathbf r}=-2Dxh/r^3\), and

\[
\sigma_{xz}=-\frac{4Dh^2}{\pi}\int_{-\infty}^{\infty}\frac{x^2\,dx}{(x^2+h^2)^3}
=-\frac{4Dh^2}{\pi}\,\frac{\pi}{8h^3}=-\frac{D}{2h}.
\]

The integrals follow from \(x=h\tan\varphi\). The cross terms, \(\sigma_{xz}\) in the first case and \(\sigma_{xx}\) in the second, have odd integrands and vanish. Multiplied by the Burgers component, each stress pulls the line upward with \(Gb^2/[4\pi(1-\nu)h]\).

For a screw, a load \(P\) along \(y\) gives \(\sigma_{ry}=-P/(\pi r)\), and the traction is \(Gbx/(2\pi r^2)\). The correcting stress is

\[
\sigma_{xy}=-\frac{Gb}{2\pi^2}\int_{-\infty}^{\infty}\frac{x^2\,dx}{(x^2+h^2)^2}=-\frac{Gb}{4\pi h},
\]

and the attraction is \(Gb^2/(4\pi h)\). Adding the edge and screw parts reproduces \(E_0/h\).

## Balance

Let the thread advance rigidly by \(dy\). Its own length and shape do not change, but it leaves a length \(dy\) of misfit dislocation behind. The cost is \(W\,dy\) and the gain is \(F_{\rm drive}\,dy\). The "line tension" in this balance is therefore the energy per length \(W\), and not the stiffness of a line against bending. Equality of cost and gain reads

\[
\frac{2G(1+\nu)}{1-\nu}f\,b\cos\lambda\;h_c
=\frac{Gb^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)}\ln\frac{\alpha h_c}{b}.
\]

The factors \(G\), \(1/(1-\nu)\) and one \(b\) cancel. Division by \(2(1+\nu)f\cos\lambda\) gives (1). Since \(G\) cancels, a stiffer material has the same \(h_c\) if film and substrate stiffen together and \(\nu\), \(b\) and \(\alpha\) stay the same.

## Which root, and when it exists

Set \(X=\alpha h_c/b\) and \(p=\alpha K/(fb)\). Then (1) becomes \(X=p\ln X\). With \(X=e^{-w}\) this is \(we^{w}=-1/p\), which defines the Lambert function, \(w=W_j(-1/p)\), where \(j\) labels the branch. Because \(\ln X=-w\),

\[
h_c=-\frac{K}{f}\,W_{-1}\!\left(-\frac1p\right). \tag{7}
\]

The branch \(W_{-1}\) has \(w\le-1\), so the logarithm \(L=\ln(\alpha h_c/b)\) is at least 1. The other branch gives \(h\le eb/\alpha\), a core-sized length at which (6) no longer holds, and is discarded.

Since \(X\) and \(p\) are positive, a root needs \(\ln X>0\). For \(X>1\) the function \(X/\ln X\) has its minimum \(e\) at \(X=e\), so a root requires \(p\ge e\), or \(f\le\alpha K/(eb)\). At this limit the film has the thickness \(eb/\alpha\), which is one Burgers vector for \(\alpha=e\), and continuum theory has already failed.

The direction of motion follows from the net cost \(W-\sigma b_xh\). At \(h_c\), where \(E_0L=\sigma b_xh_c\), its slope is

\[
\frac{E_0}{h_c}-\sigma b_x=-\sigma b_x\left(1-\frac1L\right)<0 .
\]

Just above \(h_c\) the thread advances, and just below it retreats and shortens the misfit line.

The thread also avoids a barrier. A straight line pushed in from the surface to depth \(z\) has energy \(E_0\ln(\alpha z/b)-\sigma b_xz\), which peaks at \(z=E_0/(\sigma b_x)=K/f\). A real new dislocation enters as a finite loop, whose barrier differs in size but has the same origin. An existing thread need not pass such a barrier.

## How close the law is to \(1/f\)

The logarithm of (1) is \(\ln h_c=\ln K-\ln f+\ln L\), and \(dL=d\ln h_c\). Hence

\[
d\ln h_c\left(1-\frac1L\right)=-d\ln f
\quad\Rightarrow\quad
\frac{d\ln h_c}{d\ln f}=-\frac{L}{L-1}. \tag{8}
\]

The exponent tends to \(-1\) for large \(L\), that is for small misfit and thick films. It diverges as \(L\to1\), at the largest misfit with a root.

## Example: Si\(_{0.8}\)Ge\(_{0.2}\) on Si(001)

The material constants are rough typical values: lattice constants 0.543 nm for Si and 0.566 nm for Ge, \(G=51\) GPa, \(\nu=0.28\), with \(\alpha=e\). Linear interpolation gives \(a_f=0.5476\) nm, so

\[
f=\frac{0.5476-0.5430}{0.5476}=0.84\,\% .
\]

The Burgers vector is \(\tfrac12a_s[101]\), of length 0.384 nm, and the misfit line runs along \([\bar110]\). Both lie in the slip plane \((11\bar1)\). Then \(\cos\lambda=|\cos\beta|=\tfrac12\), which is the 60° dislocation. From (2), \(\sigma=181.3\ \text{GPa}\times0.0084=1.52\) GPa. The length \(K\) is

\[
K=\frac{0.384\ \text{nm}\times(1-0.28/4)}{8\pi\times1.28\times0.5}=0.0222\ \text{nm},
\]

so \(K/f=2.64\) nm. Equation (7) gives \(L=4.41\) and

\[
h_c=2.643\ \text{nm}\times4.414=11.7\ \text{nm}.
\]

At this thickness the driving force is \(0.2924\ \text{N/m}\times11.66\ \text{nm}=3.41\) nN, and the line energy per length is \(0.7728\ \text{nN}\times4.414=3.41\) nN.

As a test, the surface attraction was computed by numerical summation of the cancelling loads, integrated over depth from \(b/\alpha\), where (6) is zero, and balanced against the misfit work. This tests the factor \(E_0\) and the balance, but not the value of \(\alpha\), which is put in. The root was 11.664 nm, the same as from (7). The exponent (8) is \(-1.293\), and finite differences of the numerical roots gave the same value.

With everything but the misfit held fixed:

| \(f\) (%) | \(h_c\) (nm) | \(fh_c\) (nm) |
|---|---|---|
| 0.1 | 155 | 0.155 |
| 0.5 | 22.5 | 0.113 |
| 1.0 | 9.3 | 0.093 |
| 4.0 | 1.2 | 0.047 |

A strict inverse law would make the last column constant. It falls by a factor of 3.3 while \(f\) rises by a factor of 40. The film in the last row is only about two lattice constants thick, so this row shows only the trend of the formula, whose roots end at \(f=5.8\,\%\).

## What the model leaves out

Each change below is made alone and compared with 11.7 nm.

- **Core.** \(\alpha=1\) gives 8.0 nm and \(\alpha=4\) gives 13.0 nm. These are not bounds. For this dislocation the elastic energy of the half-space outside a radius \(r_0\) is \(E_0\ln(1.55\,h/r_0)\), so cutoffs \(r_0=b\) and \(r_0=b/4\) correspond to \(\alpha=1.5\) and \(6.2\), or 9.7 and 14.4 nm.
- **Elastic anisotropy.** With rough cubic constants of Si (166, 64 and 80 GPa for \(c_{11}\), \(c_{12}\), \(c_{44}\)) the biaxial modulus hardly changes, but \(E_0\) rises from 0.773 to 0.944 nN. The result is 15.2 nm, 30 % higher. The isotropic constants chosen above match the biaxial modulus of Si but underestimate its line energy, so the size of this change depends on that choice.
- **Surface step.** The moving thread creates or removes a step of height \(b_z\). Counted as a vertical wall with a rough 1 J/m², it costs 0.27 nN, and \(h_c\) becomes 12.8 or 10.4 nm.
- **Growth temperature.** If the film expands more than Si by a rough 0.7 ppm/K, the misfit at 823 K is 0.877 %, and \(h_c\) is 11.0 nm.
- **Softer film.** A driving stress lower by 4 %, at unchanged line energy, gives 12.3 nm. This is an upper bound, since the line energy of the softer film is also about 4 % lower. With the mean of film and substrate line energies the result is 12.0 nm.
- **Lattice constant of the alloy.** The measured lattice constant of SiGe lies below the linear interpolation. At 20 % Ge the misfit is about 0.75 % instead of 0.84 %, and \(h_c\) is 13.5 nm.
- **Dissociation.** A 60° dislocation in Si splits into two partials. With a stacking-fault energy near 0.06 J/m² they lie about 5 nm apart, which is not small against \(h_c\). A constant \(\alpha\) in (6) is then only an approximation, and the size of this effect is not estimated here.

The value is thus about 12 nm within the isotropic model with these inputs. Anisotropy and the smaller real misfit both raise it, together to about 17.5 nm for \(\alpha=e\), and the core leaves an uncertainty of several nanometres (12.7 to 19.2 nm for \(\alpha=1\) to 4).

In real SiGe growth equilibrium is often not reached. Films of about this composition, grown at moderate temperature, can stay nearly free of misfit dislocations at several times \(h_c\). Two estimates indicate why.

The first concerns glide. The film stress resolved on the slip plane along \(\mathbf b\) is \(\sigma\cos\lambda\sqrt{2/3}=0.622\) GPa, where \(\sqrt{2/3}\) is the \(x\) component of the unit normal of that plane. The misfit line left behind uses up the fraction \(W/(\sigma b_xh)\) of the driving force. This fraction is 1 at \(h_c\) and \((L+\ln2)/(2L)\) at \(2h_c\), so at \(2h_c\) the excess resolved shear stress is

\[
0.622\ \text{GPa}\left(1-\frac{L+\ln2}{2L}\right)=0.26\ \text{GPa}.
\]

Take a glide speed proportional to this stress, with a rough prefactor of 0.01 m/(s Pa) and an activation energy of 2.2 eV. These are values for pure Si, and an activation energy lower by 0.1 eV would raise the speed about 4 times at 823 K and about 6 times at 673 K, so only the order of magnitude counts. It is then about 0.09 µm/s at 823 K, but about \(9\times10^{-5}\) µm/s at 673 K, or 0.3 µm per hour.

The second concerns the supply of threads. Let \(N\) threads per area each travel a distance \(l\), half of them serving each of the two line directions. The line length per area in one direction is \(Nl/2\), and the strain relieved is \(b_xNl/2\). For a rough 100 threads per cm², each travelling 10 cm,

\[
0.192\ \text{nm}\times\tfrac12\times10^{6}\ \text{m}^{-2}\times0.1\ \text{m}=9.6\times10^{-6},
\]

which is 0.11 % of the misfit. Even with unhindered glide, these threads cannot relax the film. Substantial relaxation needs new dislocations, and those must be nucleated or multiplied. Equation (1) therefore marks the thickness above which an existing thread can lower the energy by gliding, and not the thickness at which a film is seen to relax. The values of the main example are listed in the numerical output below.

## Calculated quantities

```
Lattice constants Si, Ge: 0.543, 0.566 nm
Ge fraction: 0.20
Film lattice constant: 0.5476 nm
Misfit f: 0.840 %
G: 51 GPa; nu: 0.28; alpha: 2.7183
Burgers vector b: 0.3840 nm
cos(lambda): 0.500; |cos(beta)|: 0.500
Biaxial modulus: 181.3 GPa
Film stress: 1.523 GPa
Resolved shear stress: 0.622 GPa
Line-energy factor E0: 0.7728 nN
Driving force per thickness: 0.2924 N/m
Length K: 0.02220 nm; K/f: 2.643 nm
Critical thickness, formula: 11.664 nm
Critical thickness, integrated forces: 11.664 nm
Force at balance: 3.411 nN
Discarded small root: 0.149 nm
Logarithm L: 4.414
Local exponent, formula: -1.2929
Local exponent, numerical: -1.2929
Largest misfit with a root: 5.78 %
f = 0.1 %: h_c = 155.48 nm, f*h_c = 0.1555 nm
f = 0.2 %: h_c = 68.67 nm, f*h_c = 0.1373 nm
f = 0.5 %: h_c = 22.52 nm, f*h_c = 0.1126 nm
f = 1.0 %: h_c = 9.29 nm, f*h_c = 0.0929 nm
f = 2.0 %: h_c = 3.59 nm, f*h_c = 0.0718 nm
f = 4.0 %: h_c = 1.18 nm, f*h_c = 0.0471 nm
Effects left out:
h_c for alpha = 1: 8.04 nm
h_c for alpha = 4: 12.96 nm
Si c11, c12, c44: 166, 64, 80 GPa
Anisotropic biaxial modulus: 180.7 GPa
Anisotropic E0: 0.9443 nN
h_c with anisotropy: 15.16 nm
Surface energy: 1.0 J/m2; step: 0.272 nN
h_c, step removed: 10.44 nm
h_c, step created: 12.85 nm
Growth, room temperature: 823, 293 K
Expansion difference: 0.7 ppm/K
Misfit when hot: 0.877 %; h_c: 11.03 nm
h_c, film softer by 4 %: 12.30 nm
Excess shear stress at 2 h_c: 262 MPa
Glide mobility prefactor: 0.01 m/(s Pa); Q: 2.2 eV
Glide speed at 2 h_c, 673 K: 8.78e-05 um/s
Glide speed at 2 h_c, 823 K: 8.84e-02 um/s
Threads: 100 per cm2; travel: 10 cm
Strain they relieve: 9.60e-06
Share of misfit relieved: 0.114 %
```
